\section*{Born effective charge as a mixed derivative of the electric enthalpy}

\section{One number from two experiments}

In a model oxide with the rough electrical properties of HfO$_2$, the cation has a core charge of $4\,e$ and carries $0.48$ electrons, so its static charge is $3.52\,e$. A macroscopic field of 2 MV/cm, or 0.2 V/nm, nevertheless changes the force on it by 1.036 eV/nm, as if its charge were $5.18\,e$. If the field is removed and the cation sublattice is displaced instead, the cell dipole changes by $5.18\,e$ times the displacement. Two things need explaining: why the response exceeds the static charge, and why a force and a polarisation give the same number.

\section{The electric enthalpy}

The general derivation uses Hartree atomic units, with electron charge $-1$. Consider an insulating crystal with fixed cell vectors and cell volume $\Omega$. Let $\mathbf u$ displace one atomic sublattice, all other nuclei being held. Let $x_i$ be real parameters that specify the occupied orbitals, with redundant phase choices removed. The energy without macroscopic field is $E_0(x,\mathbf u)$, and $\mathbf P(x,\mathbf u)$ is the polarisation of nuclei and electrons.

If the displacement field $\mathbf D$ is controlled, the energy per cell is
\begin{equation}
U=E_0+\frac{\Omega}{8\pi}|\mathbf D-4\pi\mathbf P|^2,
\qquad \boldsymbol{\mathcal E}=\mathbf D-4\pi\mathbf P .
\label{eq:U}
\end{equation}
To control the macroscopic field $\boldsymbol{\mathcal E}$ instead, subtract the work term $\Omega\boldsymbol{\mathcal E}\cdot\mathbf D/4\pi$:
\begin{align}
U-\frac{\Omega}{4\pi}\boldsymbol{\mathcal E}\cdot\mathbf D
&=E_0+\frac{\Omega\mathcal E^2}{8\pi}
-\frac{\Omega}{4\pi}\boldsymbol{\mathcal E}\cdot
(\boldsymbol{\mathcal E}+4\pi\mathbf P)\nonumber\\
&=E_0-\Omega\boldsymbol{\mathcal E}\cdot\mathbf P
-\frac{\Omega\mathcal E^2}{8\pi}.
\end{align}
The last term depends on neither orbitals nor nuclei, so it contributes to no force and no mixed derivative. Dropping it leaves
\begin{equation}
G(x,\mathbf u,\boldsymbol{\mathcal E})
=E_0(x,\mathbf u)-\Omega\boldsymbol{\mathcal E}\cdot\mathbf P(x,\mathbf u),
\label{eq:G}
\end{equation}
whose value at the stationary orbitals is the electric enthalpy $F(\mathbf u,\boldsymbol{\mathcal E})$.

In an infinite crystal a uniform field makes the potential unbounded, and electrons could lower their energy by tunnelling far away. The state meant here is therefore a local minimum, connected continuously to the zero-field insulator. It is useful while tunnelling is negligible.

\section{Why the two responses agree}

Write $G_i=\partial G/\partial x_i$, and let other subscripts denote partial derivatives likewise. At the solution $G_i=0$. Hence, summing over repeated $i$,
\begin{align}
\frac{\partial F}{\partial u_\beta}
&=G_{u_\beta}+G_i\frac{\partial x_i}{\partial u_\beta}
=G_{u_\beta}=-f_\beta,\label{eq:force}\\
\frac{\partial F}{\partial\mathcal E_\alpha}
&=G_{\mathcal E_\alpha}+G_i\frac{\partial x_i}{\partial\mathcal E_\alpha}
=-\Omega P_\alpha .\label{eq:pol}
\end{align}
Here $\mathbf f$ is the force on each displaced atom: moving the sublattice in $N$ cells does work $N\mathbf f\cdot d\mathbf u$, while the total enthalpy is $NF$. If basis orbitals move with an atom, the explicit derivative $G_{u_\beta}$ includes that motion.

The first derivatives need no orbital response, but the second ones do. Differentiate the stationary condition with respect to field:
\begin{equation}
G_{ij}\frac{\partial x_j}{\partial\mathcal E_\alpha}
+G_{i\mathcal E_\alpha}=0
\quad\Rightarrow\quad
\frac{\partial x_i}{\partial\mathcal E_\alpha}
=-(G^{-1})_{ij}G_{j\mathcal E_\alpha}.
\label{eq:response}
\end{equation}
The inverse is that of the matrix $G_{ij}$, which exists at a nondegenerate local minimum. Differentiating Eq.~\eqref{eq:force} then gives
\begin{equation}
\frac{\partial f_\beta}{\partial\mathcal E_\alpha}
=-G_{u_\beta\mathcal E_\alpha}
+G_{u_\beta i}(G^{-1})_{ij}G_{j\mathcal E_\alpha}.
\label{eq:forceslope}
\end{equation}
Equation~\eqref{eq:response} with $u_\beta$ in place of $\mathcal E_\alpha$ gives the response to displacement. Inserting it in the derivative of Eq.~\eqref{eq:pol},
\begin{equation}
\Omega\frac{\partial P_\alpha}{\partial u_\beta}
=-G_{\mathcal E_\alpha u_\beta}
+G_{\mathcal E_\alpha i}(G^{-1})_{ij}G_{ju_\beta}.
\label{eq:polslope}
\end{equation}
Second partial derivatives commute and $G_{ij}$ is symmetric, so the right-hand sides are equal. This defines the Born charge:
\begin{equation}
Z^*_{\alpha\beta}
=\Omega\left.\frac{\partial P_\alpha}{\partial u_\beta}
\right|_{\boldsymbol{\mathcal E}}
=\left.\frac{\partial f_\beta}{\partial\mathcal E_\alpha}
\right|_{\mathbf u}
=-\frac{\partial^2F}{\partial\mathcal E_\alpha\partial u_\beta}.
\label{eq:born}
\end{equation}
The first index belongs to the field and the second to the displacement. The term $-G_{u\mathcal E}$ is the charge at frozen orbital parameters; the other term is the electronic response. In a self-consistent calculation $G_{ij}$ contains the change of the mean field, so the proof is not limited to independent electrons.

The force statement concerns a derivative. An unrelaxed polar crystal can feel a force at zero field, which is not charge times field. Rigid translation supplies another condition: it changes the dipole of a neutral cell by total charge times translation, which is zero. Hence $\sum_\kappa Z^*_{\kappa,\alpha\beta}=0$ over the atoms $\kappa$ of the cell.

\section{A two-band crystal}

Take parallel chains of period $a$ along the field. Anion groups sit at $ra$, with integer $r$, and cations at $ra+a/2+u$. Their levels are $-\Delta$ and $+\Delta$. A bond of length $d$ has hopping amplitude $-t\exp[-\beta(d-a/2)]$. There are $g=4$ electrons per cell (two spins, two equivalent orbital channels), which fill the lower band. The cation core has charge 4 and the anion core zero. The basis is orthonormal, and the position operator is diagonal with the atomic positions as entries. A repulsive spring $K_su^2/2$ represents the remaining short-range energy.

From here energies are in eV, lengths in nm and charges in $e$, so field times dipole is in eV; $4\pi$ in macroscopic formulae becomes $1/\epsilon_0=18.1$ V\,nm$/e$.

Put $q=ka/2$ and use Bloch phases at the undisplaced sites. For amplitudes ordered (cation, anion),
\begin{equation}
H=\begin{pmatrix}\Delta&h\\h^*&-\Delta\end{pmatrix},
\quad h=-t(e^{-\beta u-iq}+e^{\beta u+iq}).
\label{eq:H}
\end{equation}
The exponents have these signs because $u>0$ lengthens the left bond and shortens the right one. To first order in $u$,
\begin{equation}
h=-2t\cos q-2i\beta tu\sin q .
\label{eq:h}
\end{equation}
At $u=0$ the bands are $\pm\varepsilon$, with $\varepsilon^2=\Delta^2+4t^2\cos^2q$. Define $\tan\theta=2t\cos q/\Delta$. The lower and upper states can be chosen real:
\begin{equation}
v=\begin{pmatrix}\sin(\theta/2)\\\cos(\theta/2)\end{pmatrix},
\qquad
w=\begin{pmatrix}\cos(\theta/2)\\-\sin(\theta/2)\end{pmatrix}.
\label{eq:states}
\end{equation}

The electronic centre in a periodic crystal is a Berry phase. With $\langle\cdots\rangle$ an average over the Brillouin zone, and $c$ the cation component of $v$,
\begin{equation}
\bar x=\langle i v^\dagger\partial_kv\rangle+u\langle|c|^2\rangle,
\qquad p=4u-g\bar x .
\label{eq:dipole}
\end{equation}
The second part of $\bar x$ arises because moving the cation adds the factor $e^{-iku}$ to its amplitude in the periodic part of the Bloch function. The dipole $p$ is measured from its value in the symmetric crystal. A change of Bloch phase can shift $\bar x$ by an integer times $a$. That integer cannot vary during a continuous displacement, so it drops out of every derivative used here.

\subsection{The mixed derivative term by term}

Let displacement and field mix a small amount $\eta(k)$ of the upper state into the lower one. Normalisation changes the band energy from $-\varepsilon$ to
\begin{equation}
-\varepsilon(1-|\eta|^2)+\varepsilon|\eta|^2
=-\varepsilon+2\varepsilon|\eta|^2 .
\end{equation}
The first-order change of the Berry term, after integration by parts over the zone, is
\begin{equation}
\langle i\eta^*w^\dagger\partial_kv-i\eta(\partial_kv)^\dagger w\rangle
=\langle2\,\mathrm{Re}(\eta^*X)\rangle,
\quad X=iw^\dagger\partial_kv .
\end{equation}
With $Y=w^\dagger(\partial H/\partial u)v$, the enthalpy functional to second order is
\begin{align}
G={}&C(u)-\mathcal Eu\,[4-g\langle|c|^2\rangle]\nonumber\\
&+g\left\langle2\varepsilon|\eta|^2
+2\,\mathrm{Re}\,\eta^*(\mathcal EX+uY)\right\rangle,
\label{eq:quadratic}
\end{align}
where $C(u)$ collects terms independent of field and mixing. Stationarity gives $\eta=-(\mathcal EX+uY)/(2\varepsilon)$. Substitution leaves
\begin{equation}
F=C(u)-\mathcal Eu\,[4-g\langle|c|^2\rangle]
-g\left\langle\frac{|\mathcal EX+uY|^2}{2\varepsilon}\right\rangle.
\label{eq:F}
\end{equation}
The cross term in the square is $2\mathcal Eu\,\mathrm{Re}(X^*Y)$, so
\begin{equation}
Z^*=4-g\langle|c|^2\rangle
+g\left\langle\frac{\mathrm{Re}(X^*Y)}{\varepsilon}\right\rangle .
\label{eq:Zxy}
\end{equation}
It can be read as the field altering the bonds, and so the force, or as the displacement altering the orbitals, and so the dipole.

To evaluate it, differentiate $\tan\theta$:
\begin{equation}
\frac{\partial_k\theta}{\cos^2\theta}=-\frac{ta\sin q}{\Delta},
\qquad \cos\theta=\frac{\Delta}{\varepsilon}
\;\Rightarrow\;
\partial_k\theta=-\frac{\Delta ta\sin q}{\varepsilon^2}.
\end{equation}
Equation~\eqref{eq:states} gives $\partial_kv=w\,\partial_k\theta/2$, so $X=i\partial_k\theta/2$. Equation~\eqref{eq:h} gives $\partial_uh=-2i\beta t\sin q$ and hence $Y=-2i\beta t\sin q$. Therefore
\begin{equation}
X^*Y=-\beta t\sin q\,\partial_k\theta
=\frac{\beta t^2a\Delta\sin^2q}{\varepsilon^2}.
\end{equation}
Since $|c|^2=\sin^2(\theta/2)=(1-\Delta/\varepsilon)/2$,
\begin{equation}
Z^*=4-\frac g2\left\langle1-\frac{\Delta}{\varepsilon}\right\rangle
+g\beta t^2a\Delta\left\langle\frac{\sin^2q}{\varepsilon^3}\right\rangle.
\label{eq:Z}
\end{equation}

\subsection{The same charge from the Berry phase}

The dipole can be differentiated without considering a field. Choose the anion amplitude real, so the cation amplitude is $|c|e^{i\phi}$ with $\phi=\arg(-h)$. Normalisation cancels the derivatives of the moduli, leaving $iv^\dagger\partial_kv=-|c|^2\partial_k\phi$. From Eq.~\eqref{eq:h}, to first order in $u$,
\begin{equation}
\partial_k\phi
=\frac{(2t)(2\beta tu)(a/2)(\cos^2q+\sin^2q)}{|h|^2}
=\frac{2a\beta t^2u}{|h|^2}.
\end{equation}
Also $|c|^2=(\varepsilon-\Delta)/(2\varepsilon)
=|h|^2/[2\varepsilon(\varepsilon+\Delta)]$. The factors $|h|^2$ cancel, and $-g\bar x$ contains the bond contribution
\begin{equation}
g\beta at^2u\left\langle\frac{1}{\varepsilon(\varepsilon+\Delta)}\right\rangle.
\label{eq:berryform}
\end{equation}
It looks different from the last term of Eq.~\eqref{eq:Z}. At $u=0$, however,
\begin{equation}
\frac{d}{dq}\left(|c|^2\tan q\right)
=\frac{2t^2}{\varepsilon(\varepsilon+\Delta)}
-\frac{2t^2\Delta\sin^2q}{\varepsilon^3}.
\end{equation}
The bracket on the left is smooth and periodic, because $|c|^2$ vanishes as $\cos^2q$ at the zone edge. Its derivative averages to zero, so the two expressions agree.

If $t\to0$, Eq.~\eqref{eq:Z} gives the ionic charge 4. If $\beta=0$, the bonds do not respond to length and $Z^*$ equals the static charge. For $\Delta\ll t$, the last average is dominated by $q=\pi/2+y$, where $\varepsilon^2\simeq\Delta^2+4t^2y^2$:
\begin{equation}
\Delta\left\langle\frac{\sin^2q}{\varepsilon^3}\right\rangle
\simeq\frac{\Delta}{\pi}\int_{-\infty}^{\infty}
\frac{dy}{(\Delta^2+4t^2y^2)^{3/2}}
=\frac{1}{\pi t\Delta}.
\end{equation}
The bond contribution then approaches $g\beta at/(\pi\Delta)$ and diverges as the gap closes. The stationary state is no longer nondegenerate, and the assumption behind Eq.~\eqref{eq:response} fails.

\section{Numerical reading}

Choose $a=0.40$ nm, $\Omega=0.033$ nm$^3$, $\Delta=3$ eV, $t=2$ eV, $\beta=7$ nm$^{-1}$ and $K_s=1700$ eV/nm$^2$. Equation~\eqref{eq:Z} gives
\begin{equation}
Z^*=4-0.4757+1.6579=5.1822 .
\end{equation}
The excess over the static charge is the bond term. When the cation moves right, its right bond strengthens and its left bond weakens. Most of the electrons sit on the anions, and each anion now has its nearer cation, and so its stronger bond, on its left. The electronic centre therefore moves left, and negative charge moving left adds to the positive dipole.

An open chain of 25 cells offers a separate test, because the field acts through ordinary positions and no Berry phase is needed. Fields of $\pm0.1$ MV/cm give force slopes of $5.1822\,e$ on a central cation and $-5.1822\,e$ on its anion neighbour, as the charge sum requires. In a periodic calculation with 30 $k$ points, the dipole slope, force slope and mixed difference of enthalpies are $5.1826$, $5.1826$ and $5.1826\,e$; the mesh raises the dipole slope by 0.009\% relative to Eq.~\eqref{eq:Z}.

A polar crystal, with $u=10$ pm, tests the case with a force already present. Add a repulsion $(R/2)(n_c-n_{c0})^2$ per cell, where $n_c$ is the number of electrons on the cation, $n_{c0}$ its value in the symmetric crystal, and $R=2$ eV. On the same 30-point mesh, the zero-field force is $-9.0$ eV/nm, yet the dipole and force slopes are both $5.158\,e$. Without repulsion, at the same displacement, both are $5.164\,e$. In this polar state the interaction changes the charge but preserves the equality. In the symmetric crystal it leaves $Z^*$ unchanged, because $n_c-n_{c0}$ is of second order in $u$ and $\mathcal E$.

\section{Which field is held fixed}

At fixed $\mathbf D$, Eq.~\eqref{eq:U} gives the same force as Eq.~\eqref{eq:G} for the same electronic state, since its explicit derivative is $\partial_uE_0-\Omega\boldsymbol{\mathcal E}\cdot\partial_u\mathbf P$. Only the variable used to differentiate that force changes. For a field along a principal axis, let $\varepsilon_\infty=\partial D/\partial\mathcal E$ at fixed nuclei. Then
\begin{equation}
\left.\frac{\partial f}{\partial D}\right|_u
=\frac{\partial f}{\partial\mathcal E}\frac{\partial\mathcal E}{\partial D}
=\frac{Z^*}{\varepsilon_\infty}.
\label{eq:D}
\end{equation}
In the model, the field-only term of Eq.~\eqref{eq:F} equals $-\alpha\mathcal E^2/2$, so
\begin{equation}
\alpha=g\left\langle\frac{|X|^2}{\varepsilon}\right\rangle
=g\left\langle\frac{\Delta^2t^2a^2\sin^2q}{4\varepsilon^5}\right\rangle,
\quad \varepsilon_\infty=1+\frac{\alpha}{\epsilon_0\Omega}.
\end{equation}
This gives 4.56, and the 30-point mesh gives 4.54. A separate solution of the stationary condition at fixed $D$ on that mesh gives a force slope of $1.142\,e$ per $D/\epsilon_0$, equal to $5.183\,e/4.540$.

A gate stack can lie between these limits. Let a high-permittivity film of thickness $d_h$ be in series with an interfacial layer of thickness $d_i$ and permittivity $\varepsilon_i$, both treated as uniform slabs, and define $r=d_i/(\varepsilon_id_h)$. At fixed total voltage, in atomic units,
\begin{equation}
d\mathcal E+r\,dD=0,\qquad dD=d\mathcal E+4\pi\,dP .
\end{equation}
Thus $d\mathcal E=-4\pi r\,dP/(1+r)$. Put this into $dP=(Z^*/\Omega)du+\chi\,d\mathcal E$, with $4\pi\chi=\varepsilon_\infty-1$, and collect $dP$:
\begin{equation}
\Omega\left.\frac{dP}{du}\right|_V
=Z^*\frac{1+r}{1+r\varepsilon_\infty}.
\label{eq:stack}
\end{equation}
Without an interfacial layer this is $Z^*$; for $r\to\infty$ it is $Z^*/\varepsilon_\infty$.

\section{From charge to permittivity}

For small $u$ and $\mathcal E$ about the symmetric crystal, the enthalpy is
\begin{equation}
F=F_0+\tfrac12Ku^2-Z^*u\mathcal E-\tfrac12\alpha\mathcal E^2,
\end{equation}
where $K$ is the stiffness at fixed macroscopic field. Zero force gives $u=Z^*\mathcal E/K$, and $\Omega P=Z^*u+\alpha\mathcal E$. The static permittivity is therefore
\begin{equation}
\kappa=\varepsilon_\infty+\frac{(Z^*)^2}{\epsilon_0\Omega K}.
\label{eq:kappa}
\end{equation}
The Born charge enters twice: the field drives the displacement through one factor, and the displacement polarises the crystal through the other. Here $K=903$ eV/nm$^2$, so at 2 MV/cm
\begin{equation}
u=\frac{1.036\ \mathrm{eV/nm}}{903\ \mathrm{eV/nm^2}}
=1.15\ \mathrm{pm}.
\end{equation}
Each picometre adds 2.52 $\mu$C/cm$^2$ to the polarisation. With the electronic part, the total is 3.52 $\mu$C/cm$^2$, or 3.51 $\mu$C/cm$^2$ on the 30-point mesh. Direct relaxation in the field gives $\kappa=20.843$, against 20.845 from Eq.~\eqref{eq:kappa}, with the 30-point mesh used for both.

\section{The model beside a real film}

Roughly, HfO$_2$ has a gap near 6 eV, a hafnium Born charge near $5\,e$ and a static permittivity near 20. The parameters were chosen for this regime, so the resemblance is no prediction. Real HfO$_2$ has tensor charges, several polar modes and microscopic local fields; the chain has one direction, one mode and clamped strain. The repulsion used above lowers the charge by about 0.1\% in the 10 pm polar state, but it samples one form of local response and does not bound the others. A stack at fixed total voltage does not hold the field in the film fixed: by Eq.~\eqref{eq:stack}, an interfacial layer lowers the polarisation slope $\Omega\,dP/du$ of the film from $5.18\,e$. For a 2 nm film on a 1 nm layer of permittivity 3.9 it is $3.69\,e$; the limit of $1.14\,e$ is approached only when the layer takes up nearly all the voltage. The force per unit field in the film remains $Z^*$. At fixed nuclei $dV/d_h=(1+r\varepsilon_\infty)\,d\mathcal E$, so the force per unit $V/d_h$ is $Z^*/(1+r\varepsilon_\infty)$, which is $3.27\,e$ for this stack; its partner is the change of electrode charge with displacement, not of film polarisation.

Other neglected effects can be sized within the model. At 2 MV/cm, with the nuclei clamped at their symmetric positions, the force departs from linearity by about 0.0002\%; symmetry removes the term quadratic in the field there. In a displaced crystal that term appears, and the departure is about 0.004\% at 1.15 pm and 0.03\% at 10 pm. For 358 K, a single oscillator with the mass of hafnium against two oxygens has an rms displacement of 6.2 pm, including zero-point motion. Averaging the charge of uniformly displaced crystals over that spread lowers it by 0.14\%. Thermal motion is not uniform, so this sets only the scale; independent cation displacements of the same size lower it by about 0.09\%. For tunnelling across the gap, continue the band to $q=\pi/2+i\lambda a/2$, where $\lambda$ is the decay constant. The exponent is
\begin{equation}
\frac{2}{\mathcal E}\int_{-\Delta}^{\Delta}\lambda(E)\,dE,
\qquad
\sinh\frac{\lambda a}{2}=\frac{\sqrt{\Delta^2-E^2}}{2t}.
\end{equation}
It is 166 here, so the local minimum is long-lived against this process. Tunnelling from an electrode is less remote: for a 5 nm film and a 1.5 eV barrier, the semiclassical transmission is about $10^{-7}$ for an effective mass of $0.1\,m_e$ and $10^{-10}$ for $0.2\,m_e$. The barrier and these masses are assumed values for a real film, not results of the chain, whose band-edge mass is $\hbar^2\Delta/(ta)^2=0.36\,m_e$ and whose own decay constant gives about $4\times10^{-12}$. These are transmission factors, not currents. The field is 0.4 of a rough breakdown field of 5 MV/cm. Leakage through defects and charge trapping are outside the enthalpy description, which assumes a static insulating state.

\section*{Computed values}
\begin{verbatim}
period 0.40 nm; cell volume 0.033 nm^3
gap 6.0 eV; hopping 2.0 eV; decay 7.0 /nm
electrons per cell 4; cation core charge 4.0 e
repulsion spring 1700 eV/nm^2; k points 30
working macroscopic field 2.0 MV/cm
voltage around k-mesh ring 2.40 V
-- Born charge of cation, centrosymmetric crystal
electrons carried by cation 0.4757
static charge 3.5243 e
bond-transfer charge 1.6579 e
closed formula 5.1822 e
Berry phase, dense mesh 5.1822 e
open-chain force, cation 5.1822 e
open-chain force, anion group -5.1822 e
30-point mesh: dipole slope 5.18262 e
30-point mesh: force slope 5.18263 e
30-point mesh: mixed difference 5.18256 e
30-point mesh error 0.009 %
-- polar crystal, displacement 10 pm
no repulsion: dipole slope 5.16408 e
no repulsion: force slope 5.16408 e
repulsion 2.0 eV: dipole slope 5.15751 e
repulsion 2.0 eV: force slope 5.15752 e
repulsion 2.0 eV: mixed 5.15744 e
force at zero field, with repulsion -9.035 eV/nm
-- electrical boundary condition and lattice response
electronic permittivity, formula 4.5552
electronic permittivity, 30-point mesh 4.5399
force per D/eps0 1.14158 e
Born charge / permittivity 1.14158 e
polarisation change for 1 pm 2.516 uC/cm^2
linear force at working field 1.0364 eV/nm
lattice stiffness at fixed E 903.3 eV/nm^2
relaxed displacement 1.1474 pm
relaxed polarisation 3.514 uC/cm^2
static permittivity, direct 20.843
static permittivity, formula 20.845
displacement field D 3.691 uC/cm^2
-- neglected effects
force nonlinearity at working field -0.0002 %
temperature 358 K
masses: cation 178.5 u, anion group 32.0 u
phonon energy 37.3 meV
rms displacement 6.18 pm
thermal change of Born charge -0.14 %
interband tunnelling exponent 166.3
film 5.0 nm; electrode barrier 1.5 eV
electrode transmission, mass 0.1 m_e: 1.10e-07
electrode transmission, mass 0.2 m_e: 1.44e-10
rough breakdown field 5 MV/cm
working field / breakdown field 0.40
\end{verbatim}
